TWIST ANGLE AND SUPERCELL SIZE: PREDICT THE RESPONSE

The starting system is a model two-dimensional channel made of two identical honeycomb layers. Each layer has two atoms per primitive cell and an assumed lattice constant a = 0.25 nm. The layers are flat and rigid, and one is twisted against the other. The starting cell has the indices m = 31 and r = 1, whose meaning follows. You will change one condition at a time, and each time predict what happens to the angle, the lengths and the number of atoms.

1. The tools

Take lattice vectors a₁ and a₂ of length a with an angle of π/3 between them, so a₁·a₂ = a²/2. The lattice of layer 2 is that of layer 1 turned counterclockwise by θ. Let m and r be positive whole numbers without a common factor, and form two vectors of the unturned lattice:

u = m a₁ + (m + r) a₂
v = (m + r) a₁ + m a₂

Pause: which of their properties makes them useful for a twist?

They have equal lengths. With n = 3m² + 3mr + r², both squared lengths are a²n. Their scalar product is a²(3m² + 3mr + r²/2). A counterclockwise turn by the angle between them carries v into u, so u belongs to both layers when

cos θ = (3m² + 3mr + r²/2) / (3m² + 3mr + r²).

Since 1 − cos θ = 2 sin²(θ/2), this is the same as

2 sin(θ/2) = r/√n.

By sixfold symmetry, u turned by π/3 is also common to both layers. These two vectors span a cell holding n primitive cells of each layer. Is there a smaller common cell?

To find out, measure lengths in units of a and write lattice vectors as complex numbers p + qω, with whole numbers p and q and ω = exp(iπ/3). Then ω² = ω − 1. These numbers factorise uniquely, apart from factors of modulus 1. Let g be the greatest common divisor of u and v. A common lattice vector z must equal (u/v)w for some lattice number w. As u/g and v/g share no factor, v/g must divide w, so z is a multiple of u/g. Conversely, each multiple of u/g is common. The smallest common cell therefore holds S = n/|g|² primitive cells per layer.

Now find g. The difference u − v = rω² shows that g divides r. Since v = r + m(1 + ω), g also divides m(1 + ω). Because m and r have no common factor, g then divides 1 + ω, whose squared modulus is 3. So |g|² is 1 or 3. The value 3 requires 3 to divide r², hence r. Conversely, if 3 divides r, then 1 + ω divides r, because 3 = (1 + ω)(2 − ω), and so it divides both v and u. The result is

S = n if r is not divisible by 3,
S = n/3 if r is divisible by 3.

The cell side is L = a√S, and the cell contains 4S atoms: two layers with two atoms per primitive cell.

The moiré period P is a second length. Define it as the lattice constant of the hexagonal lattice whose reciprocal vectors are the differences between corresponding shortest reciprocal vectors of the layers. Those vectors have length 4π/(√3 a), and a turn by θ makes their difference 2 sin(θ/2) times as long. Hence

P = a/(2 sin(θ/2)) = a√n/r.

For r = 1 the two lengths agree, L = P. In general L/P is r, or r/√3 when 3 divides r.

For the starting cell this gives θ = 1.050°, L = P = 13.64 nm and 11908 atoms.

2. First change: raise m by one

Keep r = 1 and go from m = 31 to m = 32.

Stop and predict: does the angle rise or fall, and by roughly what percentage? What about the atoms?

Reasoning. The vectors u and v grow longer while their difference keeps the length ra. The angle between them must shrink, and the cell must grow. For the size, set x = m/r and write

n/r² = 3x² + 3x + 1 = 3(x + 1/2)² + 1/4.

Dropping the 1/4 makes P proportional to x + 1/2. One step in m should lengthen the period by the fraction 1/(m + 1/2), which is 3.17 %. The atom number follows the area, so its fractional growth should be about twice that.

Calculation. The angle falls to 1.018°. The period grows by 3.17 %, to 14.07 nm. The number of atoms grows by 6.45 %, to 12676. The added number can be checked separately: n rises by 6(m + 1), so the cell gains 24(m + 1) = 768 atoms.

3. Second change: an angle between the two

Suppose you want an angle between the two just found. Choose r = 2 and m = 63, which gives x = 31.5.

Stop and predict: will the number of atoms also lie between the two previous numbers?

Reasoning. The angle depends on m and r through x alone, since 2 sin(θ/2) = 1/√(3x² + 3x + 1). It falls as x rises, so the new angle does lie between the old ones, and so does P. The cell side is another matter: for r = 2 it is 2P. The cell covers four moiré cells, so the atom number should be somewhat more than four times the starting one. Including the rise of x by 1/2, the estimated factor is 4[1 + (1/2)/(m + 1/2)]² with the starting m, or 4.128.

Calculation. The angle is 1.034° and the moiré period is 13.86 nm, but the cell side is 27.71 nm. The cell contains 49156 atoms, 4.128 times the starting number.

This matters for band folding. A supercell with S primitive cells per layer folds S wavevectors of that layer's Brillouin zone onto each supercell wavevector. Here S rises from 2977 to 12289, although the angle has moved by just 0.016°.

4. Third change: r = 3

Next take r = 3 and m = 94, so that x = 31.33. This again lies between the first two values of x.

Stop and predict: if r = 2 cost a factor of about four, does r = 3 cost about nine?

Reasoning. Nine would be r², the number of moiré cells in the cell spanned by u and u turned by π/3. But 3 now divides r, so a common cell of one third that area exists. It covers r²/3 = 3 moiré cells. The atom number should roughly triple, and the r = 3 cell should be smaller than the r = 2 cell. Since x is 1/3 above its starting value, the refined factor is 3[1 + (1/3)/(m + 1/2)]², again with the starting m. That is 3.064.

Calculation. The angle is 1.039°, the moiré period 13.78 nm and the cell side 23.88 nm. There are 36484 atoms, 3.064 times the starting number. A larger r has given a smaller cell than in the second change.

5. Fourth change: stretch both layers

Return to m = 31 and r = 1. Stretch both layers equally in all in-plane directions by 1 %, and hold the twist angle.

Stop and predict: which of θ, P and the atom number respond?

Reasoning. The coincidence condition contains whole numbers and an angle, but no length. A common stretch leaves it satisfied with the same m and r. The angle and the atom number therefore do not change. Each length is proportional to a, so P should rise by 1 %.

Calculation. The period goes from 13.64 nm to 13.78 nm, with 11908 atoms as before.

6. Fifth change: stretch one layer

Now stretch layer 2 alone by the same 1 %, keeping the twist angle. Its lattice constant becomes (1 + δ)a, with δ = 0.01.

Stop and predict: does the moiré period grow, as in the fourth change? Is its response again about 1 %?

Reasoning. The period is set by the difference between the two reciprocal lattices. The twist makes a difference perpendicular to a reciprocal vector, of relative size θ for a small angle. The mismatch makes one along that vector, of relative size δ. The two add as the sides of a right triangle, so to leading order in small δ and θ

P ≈ a/√(δ² + θ²).

The difference gets longer, and the period gets shorter. Relative to the start, the factor is 1/√(1 + (δ/θ)²). With δ/θ = 0.546, you should expect a fall of 12.2 %. The leading formula contains δ², so compression should shorten the period too.

Calculation. For the full formula, divide the reciprocal vectors of layer 2 by 1 + δ before taking the difference. Its squared length, relative to that of a reciprocal vector of layer 1, is

[δ² + 4(1 + δ) sin²(θ/2)]/(1 + δ)².

The period is therefore

P = (1 + δ)a/√(δ² + 4(1 + δ) sin²(θ/2)).

It falls to 12.05 nm, a decrease of 11.7 %. Compressing layer 2 by 1 % instead gives 11.90 nm, a decrease of 12.8 %. The response to stretching one layer is opposite in sign to that of stretching both, and more than ten times as large.

One last prediction: may you still use the starting cell of 11908 atoms?

No. In the stretched layer 2, the vector u has the coefficients (m + 1)/(1 + δ) and m/(1 + δ). The first is 31.68, which is not a whole number. So u is no longer a lattice vector of layer 2, and the starting cell no longer repeats both layers. The moiré period remains defined by the reciprocal difference, while the old atom count has lost its basis.